Logistic Current from an Exponentially Growing Breakdown Spot with a Series Resistor

**1. Definitions and conventions**

A source holds a constant voltage V > 0 across two elements in series: a fixed resistor R and a breakdown spot in an oxide. The current I is positive when it flows from the source through the resistor and then through the spot. The voltage left on the spot is

Vs = V − IR.

The spot is ohmic, which means that at each instant

I = G Vs,

where the conductance G does not depend on Vs. It grows in time according to

dG/dt = G/τ, so G(t) = G0 exp(t/τ),

with constant G0 > 0 and τ > 0. The constancy of τ is an assumption about the growth mechanism, and section 5 examines it. Capacitance, heating and current through the rest of the oxide are left out until later.

The example uses round parameters in the rough regime of accelerated stress on an ultrathin SiO2 gate oxide: thickness 1.5 nm, V = 2.0 V, R = 20 kΩ, G0 = 1.0 µS, τ = 100 s and temperature 400 K.

**2. The simple case: no resistor**

If R = 0, the spot keeps the full voltage and

I(t) = V G0 exp(t/τ).

The current copies the conductance and has no ceiling. With the example's V and G0 it starts at 2.0 µA. Any departure from this exponential must therefore come from the resistor, as long as the spot obeys the two laws above.

**3. The resistor included**

For R > 0, put Vs = V − IR into Ohm's law for the spot:

I = G(V − IR)
I + GRI = GV
I = GV/(1 + RG).

Two dimensionless quantities simplify this. Let

x = RG, Imax = V/R, u = I/Imax.

Multiplying the current by R/V gives

u = RG/(1 + RG) = x/(1 + x) = 1/(1 + 1/x).

The growth law gives x = RG0 exp(t/τ). Define the time th at which x = 1:

RG0 exp(th/τ) = 1, so th = τ ln[1/(RG0)].

Then RG0 = exp(−th/τ), and therefore

x = exp[(t − th)/τ], 1/x = exp[−(t − th)/τ].

Substituting 1/x into u gives the result:

I(t) = (V/R) / {1 + exp[−(t − th)/τ]}.

This is a logistic curve with no approximation inside the stated model. At th the spot resistance 1/G equals R, the voltage divides equally, and the current is half its ceiling.

Two limits show how it works. When x ≪ 1, u ≈ x and I ≈ VG, which is the simple case of section 2. When x ≫ 1,

1 − u = 1/(1 + x) ≈ 1/x = exp[−(t − th)/τ],

so the remaining distance to the ceiling decays with the same time constant τ. The conductance has not stopped growing. The current saturates because almost all the voltage has moved to the resistor.

If RG0 ≥ 1, then th ≤ 0. The formula still holds, but the observation begins at or beyond the midpoint and shows only the upper part of the curve.

For the example,

RG0 = (20 × 10³ Ω)(1.0 × 10⁻⁶ S) = 0.020,
Imax = 2.0 V / 20 kΩ = 100 µA,
th = (100 s) ln 50 = 391 s,
I(0) = (100 µA)(0.020/1.020) = 1.96 µA.

At 800 s the conductance is about 2980 µS, sixty times its midpoint value of 50 µS, while the current has only risen from 50 to 98 µA. As a test, the growth equation was integrated numerically from 0 to 1000 s, and the voltage balance V = IR + I/G was solved for I at 41 times. The largest difference from the logistic formula, relative to the current, was 1.6 × 10⁻¹¹.

**4. The rate equation and the converse**

Differentiate u = x/(1 + x) by the quotient rule:

du/dx = [(1 + x) − x]/(1 + x)² = 1/(1 + x)².

Since dx/dt = x/τ,

du/dt = (1/τ) x/(1 + x)².

Here x/(1 + x) = u and 1/(1 + x) = 1 − u, so

du/dt = u(1 − u)/τ.

The factor 1 − u has a direct meaning: Vs/V = 1 − IR/V = 1 − u. It is the fraction of the source voltage still on the spot.

Because u(1 − u) = 1/4 − (u − 1/2)², the slope is greatest at u = 1/2, where

(dI/dt)max = Imax/(4τ) = V/(4Rτ).

In the example this is 100 µA/(400 s) = 0.25 µA/s. The power in the spot contains the same product:

P = I Vs = (V/R)u · V(1 − u) = (V²/R)u(1 − u).

It also peaks at th, at V²/(4R) = 50 µW. It is small early because the current is small, and small late because the spot voltage is small.

To find the rise time, solve u = 1/(1 + 1/x) for x, which gives x = u/(1 − u), and take the logarithm:

ln[u/(1 − u)] = (t − th)/τ.

At u = 0.9 the left side is ln 9, and at u = 0.1 it is −ln 9. The time from 10 to 90 % of the ceiling is therefore 2τ ln 9 = 439 s. It does not depend on G0 or R. Changing G0 only moves the midpoint, while changing R moves the midpoint and also changes the ceiling V/R.

The converse also holds for an ohmic spot in this circuit. Suppose the current is logistic with ceiling V/R. Then

G = I/(V − IR) = (1/R) u/(1 − u) = (1/R) exp[(t − th)/τ],

which is exponential growth. A plot of ln[I/(Imax − I)] against time is then a straight line of slope 1/τ. If the spot is not known to be ohmic, the current still gives the ratio I/Vs, but it does not show how much of the change in that ratio comes from growth and how much from the falling spot voltage.

**5. When growth depends on the spot voltage**

The logistic law lets the spot lose its voltage without any change in growth rate. To relax this, let τ denote the growth time at full spot voltage, and take

d(ln x)/dt = (1/τ) exp[−γ(V − Vs)].

The constant γ > 0 measures the voltage acceleration. Since V − Vs = IR = Vu, the exponential is exp(−γVu). From section 4, du/d(ln x) = x du/dx = u(1 − u). Multiplying the two rates gives

du/dt = (1/τ) u(1 − u) exp(−γVu).

Separating variables, the time to go from the initial fraction u0 to u is

t = τ ∫ from u0 to u of exp(γVu′) du′/[u′(1 − u′)].

For γ = 0 the integrand is 1/u′ + 1/(1 − u′), and the integral returns the logistic law. For γV ≪ 1, write exp(γVu′) ≈ 1 + γVu′. The second term cancels u′ in the denominator and adds the delay

Δt ≈ τγV ∫ from u0 to u of du′/(1 − u′) = τγV ln[(1 − u0)/(1 − u)].

With γV = 0.001, direct integration of the growth equation gave delays at u = 0.5 and 0.9 that agree with this formula to within 0.3 %.

The opposite case matters for oxides. The relative growth rate of the current, with an approximate form that holds only while (1 + γV)u ≪ 1, is

(1/u) du/dt = (1/τ)(1 − u) exp(−γVu) ≈ (1/τ)[1 − (1 + γV)u].

The 1 in the bracket (1 + γV) is the voltage division that makes the curve logistic. The γV is the slowing of growth. If γV is large, the slowing dominates even the first bend away from the exponential.

Take a rough γ = 5 V⁻¹, so that γV = 10. At half the ceiling the spot has lost 1.0 V, and growth is slower by the factor exp(−5) = 0.0067. With this effect alone, the current takes about 6600 s to reach half its ceiling, against 391 s for the logistic law. Reaching 90 % takes about 5.9 × 10⁵ s, against 611 s.

**6. Heating works the other way**

Power dissipated in the spot raises its temperature, which can speed growth. For an estimate, let all the power P leave through a hemisphere of radius a into a half-space of thermal conductivity κ, in steady state. The area at radius r is 2πr², so

P = −κ(2πr²) dT/dr.

Integrating from r = a to infinity gives the temperature rise

ΔT = [P/(2πκ)] ∫ from a to ∞ of dr/r² = P/(2πκa).

Illustrative values are a = 5 nm and κ = 30 W/(m K). They give 1.06 K/µW, so the peak power of 50 µW produces a rise of 53 K. The geometry is a rough choice. A flat disc of the same radius gives 1/(4κa) = 1.67 K/µW, equal heat flow into both electrodes halves the hemisphere value, and a is held fixed here although G grows by orders of magnitude. The value of κ is also uncertain. Fourier's law fails when the source is much smaller than the mean free path of the phonons that carry the heat, and the effective κ may then be several times lower and the rise several times larger. If growth is thermally activated with energy Ea, heating multiplies its rate by

exp{(Ea/kB)[1/T − 1/(T + ΔT)]}.

With a rough Ea = 0.5 eV and T = 400 K, this factor is 5.5 at the midpoint. Combined with the voltage factor 0.0067, it leaves a growth rate of 0.037 times the constant rate assumed in section 3.

The balance differs early on. For small ΔT the thermal exponent is approximately EaΔT/(kBT²), and for small u, ΔT is proportional to P ≈ (V²/R)u. The example's numbers give a thermal exponent of about +7.7u, against −10u from the voltage. The two partly cancel, which is why 10 % of the ceiling is reached in about 200 s with both effects, close to the logistic 171 s. This agreement depends on the rough parameters and does not confirm the logistic law.

Later the cancellation fails. Heating falls again beyond the midpoint because P is proportional to u(1 − u), while the voltage loss keeps increasing. With both effects, half the ceiling is reached at about 1500 s and 90 % at about 2.3 × 10⁵ s.

Even the direction of the midpoint shift depends on κ. The early thermal exponent is proportional to 1/κ, so at very small u it exceeds the voltage term when κ is below about 23 W/(m K). That alone does not bring the midpoint forward, because the voltage term can take over well before half the ceiling: at κ = 20 W/(m K) the midpoint still comes at about 880 s. With the other values unchanged, it comes earlier than the logistic 391 s only when κ is below about 12.5 W/(m K). With κ = 7 W/(m K) and the other values unchanged, half the ceiling is reached at about 130 s, earlier than the logistic law predicts. The last part of the rise is still much slower than logistic.

**7. A spot that is not ohmic**

Now return to constant τ and no heating, and change only the conduction law. Let

I = GV(Vs/V)^p, p > 0.

Here G is the ratio I/V that the spot would have at full voltage, and it still grows as exp(t/τ). Multiplying by R/V and using Vs/V = 1 − u gives

u = x(1 − u)^p.

Take logarithms and differentiate in time:

ln u = ln x + p ln(1 − u)
(1/u) du/dt = 1/τ − [p/(1 − u)] du/dt.

Collect the terms in du/dt:

{[1 − u + pu]/[u(1 − u)]} du/dt = 1/τ
du/dt = u(1 − u)/{τ[1 + (p − 1)u]}.

For p = 1 this is the logistic equation. For p > 1 the ceiling is still V/R, but near it du/dt ≈ (1 − u)/(pτ), so the approach is slower by a factor p. Since the time derivative of ln[u/(1 − u)] is (du/dt)/[u(1 − u)], the line of section 4 becomes a curve whose slope falls from 1/τ at small u to 1/(pτ) near the ceiling.

With p = 3 and x = 1, the current is 32 µA instead of 50 µA. There is a physical reason to doubt p = 1 here. The conductance quantum 2e²/h is 77.5 µS, and the ideal spot stays below it until 435 s, after the midpoint. In a one-channel picture such a spot transmits only part of the incident electrons, and that part may change with energy when the spot voltage is of order one volt.

**8. Leakage and capacitance**

Let the intact oxide carry a parallel ohmic leakage of conductance Gb, and set b = RGb. The total conductance replaces G, so x becomes x + b:

u = (x + b)/(1 + b + x) = b/(1 + b) + [1/(1 + b)] · x/(1 + b + x).

The second form is confirmed by putting it over the common denominator (1 + b)(1 + b + x): the numerator is b(1 + b + x) + x = (1 + b)(b + x). Moreover,

x/(1 + b + x) = 1/[1 + (1 + b)/x] = 1/{1 + exp[−(t − th − τ ln(1 + b))/τ]}.

The total current is a logistic curve on a constant offset, with its logistic part delayed by τ ln(1 + b). A rough tunnelling current density of 100 A/cm² over 0.1 µm² gives 0.10 µA at full voltage. This is about 5 % of the initial spot current, but the delay is only 0.10 s. Real tunnelling is not ohmic, so these numbers give only the size of the effect.

A capacitance C across the spot must discharge as the spot voltage falls. Current balance at the node between resistor and spot gives

C dVs/dt = (V − Vs)/R − GVs.

Write v = Vs/V and multiply by R/V:

RC dv/dt = 1 − (1 + x)v.

For RC ≪ τ, set v = 1/(1 + x) + δ. To first order, the left side contains only the derivative of 1/(1 + x), which is −x/[τ(1 + x)²], and the right side is −(1 + x)δ. Hence

δ = (RC/τ) x/(1 + x)³.

The derivative of ln[x/(1 + x)³] is 1/x − 3/(1 + x), which vanishes at x = 1/2. The greatest lag is therefore (4/27)RC/τ. For a wiring capacitance of 10 pF, RC = 2.0 × 10⁻⁷ s and the lag is 3.0 × 10⁻¹⁰ of V. Capacitance can be neglected here.

**9. The model beside a real oxide**

The example represents a stress test, not normal circuit operation. Its nominal field, V divided by thickness, is 13.3 MV/cm. This overstates the oxide field if part of the voltage drops in the silicon or the gate. A growth time measured at 2.0 V cannot be carried over to a lower supply voltage without its voltage dependence. With the rough γ used here and temperature held fixed, lowering the spot voltage by 1.0 V lengthens the growth time about 150-fold. If a transistor supplies the current, its resistance also depends on the current, and R is no longer fixed.

The assumption that matters most for these numbers is constant τ. Relaxing it moves the midpoint from 391 s to about 6600 s with voltage feedback alone, or to about 1500 s with heating added at κ = 30 W/(m K). At γ = 5 V⁻¹, stronger heating can bring the midpoint forward instead. That γ is not fitted to data, and the times depend on it exponentially. With γ = 11.5 V⁻¹, five decades per volt, the midpoint at κ = 30 W/(m K) comes at about 3 × 10⁵ s, and it comes before 391 s only for κ below about 2.8 W/(m K), where the peak temperature rise is near 600 K. The logistic law is a sound description of the whole rise when the spot is ohmic and its growth rate hardly changes as its voltage collapses; for exponential voltage acceleration without heating, that requires γV ≪ 1. The numerical output below gives the values for the example's main parameters.

Values computed for the example and the checks

```
INPUTS (round model parameters)
Voltage V = 2.0 V; resistor R = 20 kOhm
Initial conductance G0 = 1.0 uS; tau = 100 s
Oxide thickness = 1.5 nm; T = 400 K
Nominal field V/thickness = 13.3 MV/cm
IDEAL LOGISTIC LAW
R*G0 = 0.020; initial current = 1.961 uA
Ceiling V/R = 100.0 uA; midpoint = 391.2 s
Rise time 10-90 % = 439.4 s
Greatest slope = 0.250 uA/s
Greatest spot power = 50.0 uW
Largest relative error, circuit vs logistic = 1.6e-11
Time (s), current (uA), spot voltage (V), conductance (uS)
    0.0     1.961   1.9608       1.00
  200.0    12.875   1.7425       7.39
  391.2    50.000   1.0000      50.00
  600.0    88.973   0.2205     403.43
  800.0    98.350   0.0330    2980.96
NEGLECTED EFFECTS (rough parameters)
Voltage acceleration = 5.0 /V; gamma*V = 10.0
Activation energy = 0.5 eV
Thermal conductivity = 30 W/(m K)
Spot radius = 5 nm
Thermal resistance = 1.06 K/uW
Growth-rate factors: percent of ceiling, rise (K),
  voltage alone, heating alone, both
   10    19.1   3.679e-01    1.937   7.125e-01
   50    53.1   6.738e-03    5.466   3.683e-02
   90    19.1   1.234e-04    1.937   2.390e-04
Times (s): percent of ceiling, ideal, voltage, voltage+heat
   10     171.5        290.2        199.6
   50     391.2       6621.1       1541.0
   90     610.9     587086.3     226771.4
Non-ohmic exponent = 3
Its current at R*G = 1: 31.8 uA
Ohmic current at R*G = 1: 50.0 uA
Conductance quantum = 77.48 uS
Ideal time to reach it = 435.0 s
Leakage density = 100 A/cm2; area = 0.1 um2
Leakage current at full voltage = 0.10 uA
Leakage midpoint shift = 0.10 s
Wiring capacitance = 10 pF; RC = 2.0e-07 s
Greatest capacitive voltage lag / V = 3.0e-10
```
